# How Many Trajectories for a Yield, and What Crashes Do to Lifetimes: a numerical check

```python
"""Trajectory counts for a quantum yield, and lifetimes when runs crash.

Results under test:
  yield:     N = z^2 phi (1-phi) / d^2 completed runs for half-width d
  discarded: tau_disc = 1/q + (t_m (c-g)/k) / (exp(q t_m)-1), q = k+c-g
  censored:  tau_hat = (excited time of all runs) / (number of hops)
Symbols: phi yield, k = 1/tau decay rate, c crash rate before the hop,
g crash rate after the hop, t_m length of the observation window.
Times are in fs. Simulated runs are compared with the derived formulas.
"""
import math
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.stats import binom, norm, ks_2samp

rng = np.random.default_rng(20)
HALF = 0.05
z = norm.ppf(0.975)


def coverage(n, phi):
    """Exact probability that the observed yield is within HALF of phi."""
    low = np.ceil(n * (phi - HALF) - 1e-9)
    high = np.floor(n * (phi + HALF) + 1e-9)
    return binom.cdf(high, n, phi) - binom.cdf(low - 1, n, phi)


def worst_coverage(n):
    """Infimum over phi: it lies beside a jump of the counting window."""
    j = np.arange(n + 1) / n
    jumps = np.concatenate([j - HALF, j + HALF])
    phi = np.concatenate([jumps - 1e-7, jumps + 1e-7])
    phi = phi[(phi > 0) & (phi < 1)]
    return coverage(n, phi).min()


# ---- Yield statistics
n_half = math.ceil(z**2 * 0.25 / HALF**2)
n_fifth = math.ceil(z**2 * 0.2 * 0.8 / HALF**2)
n_sigma = round(0.25 / HALF**2)
for phi in (0.2, 0.5):
    counts = np.arange(n_half + 1)
    spread = np.sum(binom.pmf(counts, n_half, phi)
                    * (counts / n_half - phi)**2)
    assert abs(spread / (phi * (1 - phi) / n_half) - 1) < 1e-8
cover_half = coverage(n_half, 0.5)
cover_fifth = coverage(n_fifth, 0.2)
cover_sigma = coverage(n_sigma, 0.5)
# counting in whole trajectories shifts the normal estimate by about 0.01
assert abs(cover_half - 0.95) < 0.01
assert abs(cover_fifth - 0.95) < 0.015
scan = np.arange(300, 501)
passes = np.array([worst_coverage(int(n)) >= 0.95 for n in scan])
assert passes.any() and passes[-1] and not passes[0]
n_first = scan[passes][0]
n_always = scan[~passes][-1] + 1

print(f"95% normal factor z: {z:.3f}")
print(f"N for 95% half-width 5 points, phi=0.5: {n_half}")
print(f"N for 95% half-width 5 points, phi=0.2: {n_fifth}")
print(f"N for standard error 5 points, phi=0.5: {n_sigma}")
print(f"exact coverage, N={n_half}, phi=0.5: {cover_half:.4f}")
print(f"exact coverage, N={n_fifth}, phi=0.2: {cover_fifth:.4f}")
print(f"exact coverage, N={n_sigma}, phi=0.5: {cover_sigma:.4f}")
print(f"worst coverage over phi, N={n_half}: {worst_coverage(n_half):.4f}")
print(f"first N in 300-500 with worst coverage >= 0.95: {n_first}")
print(f"all N from here to 500 have it: {n_always}")

# ---- Lifetimes with crashes
tau, crash_mean, window = 200.0, 800.0, 1000.0
k, c = 1 / tau, 1 / crash_mean
print(f"true lifetime: {tau:.0f} fs")
print(f"mean crash time: {crash_mean:.0f} fs; window: {window:.0f} fs")


def observe(hop, crash):
    """End of excited-state record, hop flag and crash flag."""
    end = np.minimum(np.minimum(hop, crash), window)
    hopped = (hop < crash) & (hop < window)
    crashed = (crash <= hop) & (crash < window)
    return end, hopped, crashed


def discard_formula(g):
    q = k + c - g
    return 1 / q + window * (c - g) / k / math.expm1(q * window)


big = 1_000_000
for factor in (0, 1, 2):
    g = factor * c
    hop = rng.exponential(tau, big)
    crash = rng.exponential(crash_mean, big)
    later = rng.exponential(1 / g, big) if g else np.full(big, np.inf)
    end, hopped, crashed = observe(hop, crash)
    kept = ~crashed & ~(hopped & (hop + later < window))
    events = np.sum(hopped & kept)
    tau_disc = end[kept].sum() / events
    tau_cens = end.sum() / hopped.sum()
    # five statistical standard errors
    assert abs(tau_disc / discard_formula(g) - 1) < 5 / math.sqrt(events)
    assert abs(tau_cens / tau - 1) < 5 / math.sqrt(hopped.sum())
    print(f"g={factor}c: discard formula {discard_formula(g):.1f} fs, "
          f"simulated {tau_disc:.1f} fs")
    print(f"   censored {tau_cens:.1f} fs, kept fraction {kept.mean():.3f}")
print(f"long-window limit 1/(k+c): {1 / (k + c):.1f} fs")

# An independent crash law that is not exponential
end, hopped, _ = observe(rng.exponential(tau, big),
                         rng.uniform(0, 600, big))
tau_uniform = end.sum() / hopped.sum()
assert abs(tau_uniform / tau - 1) < 5 / math.sqrt(hopped.sum())
print(f"censored, crash times uniform on 0-600 fs: {tau_uniform:.1f} fs")

# ---- One affordable ensemble
p_hop = k / (k + c) * -math.expm1(-(k + c) * window)
launched = math.ceil(n_half / p_hop)
end, hopped, crashed = observe(rng.exponential(tau, launched),
                               rng.exponential(crash_mean, launched))
n_hop, n_crash = int(hopped.sum()), int(crashed.sum())
total = end.sum()
kept_time = end[~crashed].sum()
sample_cens = total / n_hop
sample_disc = kept_time / n_hop


def minus_log_likelihood(life):
    density = np.exp(-end / life) * np.where(hopped, 1 / life, 1.0)
    return -np.sum(np.log(density))


best = minimize_scalar(minus_log_likelihood, bounds=(50, 800),
                       method="bounded", options={"xatol": 1e-6})
assert abs(best.x / sample_cens - 1) < 1e-4
print(f"probability that a run hops in the window: {p_hop:.4f}")
print(f"launches for {n_half} expected completions: {launched}")
print(f"sample: {n_hop} hops, {n_crash} crashes, "
      f"{launched - n_hop - n_crash} still excited")
print(f"sample excited time, all runs: {total:.0f} fs")
print(f"sample excited time, uncrashed runs: {kept_time:.0f} fs")
print(f"sample lifetime, crashed runs discarded: {sample_disc:.1f} fs")
print(f"sample lifetime, censored: {sample_cens:.1f} fs")
print(f"sample standard error, censored: "
      f"{sample_cens / math.sqrt(n_hop):.1f} fs")
print(f"sample lifetime, crashes counted as hops: "
      f"{total / (n_hop + n_crash):.1f} fs")

# ---- Many ensembles of that size
shape = (4000, launched)
end, hopped, crashed = observe(rng.exponential(tau, shape),
                               rng.exponential(crash_mean, shape))
hops = hopped.sum(axis=1)
cens = end.sum(axis=1) / hops
disc = np.where(crashed, 0, end).sum(axis=1) / hops
error_formula = tau / math.sqrt(launched * p_hop)
hit_cens = np.mean(abs(cens - tau) < z * cens / np.sqrt(hops))
hit_disc = np.mean(abs(disc - tau) < z * disc / np.sqrt(hops))
# 4000 repeats fix the spread to about one percent
assert abs(cens.std() / error_formula - 1) < 0.06
assert 0.93 < hit_cens < 0.97 and hit_disc < 0.05
print(f"standard error tau/sqrt(D): {error_formula:.2f} fs")
print(f"spread of censored lifetimes, 4000 ensembles: {cens.std():.2f} fs")
print(f"mean over ensembles: censored {cens.mean():.1f} fs, "
      f"discarded {disc.mean():.1f} fs")
print(f"95% intervals holding the true lifetime: censored {hit_cens:.3f}, "
      f"discarded {hit_disc:.4f}")

# ---- Decay with a latency: product estimate of the survival curve
latency, tail, t_test = 50.0, 150.0, 200.0
size = 200_000
hop = latency + rng.exponential(tail, size)
end, hopped, crashed = observe(hop, rng.exponential(crash_mean, size))
order = np.argsort(end)
at_risk = size - np.arange(size)
early = end[order] <= t_test
km = np.prod((1 - hopped[order] / at_risk)[early])
s_true = math.exp(-(t_test - latency) / tail)
s_disc = np.mean(end[~crashed] > t_test)
s_disc_formula = math.exp(-(1 / tail + c) * (t_test - latency))
assert abs(km - s_true) < 0.007
# the finite window changes the discarded curve by less than 0.002
assert abs(s_disc - s_disc_formula) < 0.009
print(f"latency {latency:.0f} fs, then decay time {tail:.0f} fs: "
      f"survival at {t_test:.0f} fs")
print(f"   true {s_true:.3f}, Kaplan-Meier {km:.3f}, "
      f"discarded {s_disc:.3f}")

# ---- Crashes at the crossing: a fraction of would-be hops is lost
lost = 0.2
time_a = rng.exponential(tau, big)
hop_a = rng.random(big) > lost
cens_a = time_a.sum() / hop_a.sum()
disc_a = time_a[hop_a].mean()
assert abs(cens_a / (tau / (1 - lost)) - 1) < 0.006
assert abs(disc_a / tau - 1) < 0.006
# A different world: longer lifetime, crashes unrelated to the hop
tau_b, crash_b = tau / (1 - lost), tau / lost
h, x = rng.exponential(tau_b, big), rng.exponential(crash_b, big)
time_b, hop_b = np.minimum(h, x), h < x
distance = max(ks_2samp(time_a[hop_a][:100000],
                        time_b[hop_b][:100000]).statistic,
               ks_2samp(time_a[~hop_a][:100000],
                        time_b[~hop_b][:100000]).statistic)
assert abs(hop_a.mean() - hop_b.mean()) < 0.004 and distance < 0.012
print(f"fraction of hops lost at the crossing: {lost:.1f}")
print(f"   censored {cens_a:.1f} fs, discarded {disc_a:.1f} fs")
print(f"look-alike: lifetime {tau_b:.0f} fs, crash time {crash_b:.0f} fs")
print(f"   hop fractions {hop_a.mean():.3f} and {hop_b.mean():.3f}, "
      f"largest CDF distance {distance:.4f}")

# Both kinds of crash together: the two simple ratios bracket tau
h, x = rng.exponential(tau, big), rng.exponential(crash_mean, big)
seen = (h < x) & (rng.random(big) > lost)
time = np.minimum(h, x)
lower, upper = time.mean(), time.sum() / seen.sum()
assert lower < tau < upper
assert abs(lower * (k + c) - 1) < 0.006
assert abs(upper * k * (1 - lost) - 1) < 0.008
print(f"both kinds of crash: bracket {lower:.1f} to {upper:.1f} fs")

# ---- Yield when the product channel is faster
phi, tau_product, tau_other = 0.5, 100.0, 300.0
product = rng.random(big) < phi
h = rng.exponential(np.where(product, tau_product, tau_other))
x = rng.exponential(crash_mean, big)
done = h < x
s1 = crash_mean / (crash_mean + tau_product)
s2 = crash_mean / (crash_mean + tau_other)
yield_formula = phi * s1 / (phi * s1 + (1 - phi) * s2)
yield_disc = product[done].mean()
c_found = np.sum(~done) / np.minimum(h, x).sum()
weights = np.exp(c_found * h[done])
yield_weighted = np.average(product[done], weights=weights)
# outcome drawn without regard to the hop time: no bias expected
yield_unrelated = (rng.random(big) < phi)[done].mean()
assert abs(yield_disc - yield_formula) < 0.004
assert abs(yield_weighted - phi) < 0.005
assert abs(yield_unrelated - phi) < 0.004
print(f"true yield {phi:.2f}; hop times {tau_product:.0f} fs (product), "
      f"{tau_other:.0f} fs (other)")
print(f"completion probabilities: {s1:.3f} and {s2:.3f}")
print(f"yield of completed runs: formula {yield_formula:.3f}, "
      f"simulated {yield_disc:.3f}")
print(f"yield with weights exp(ct): {yield_weighted:.3f}")
print(f"completed yield, outcome unrelated to time: {yield_unrelated:.3f}")
print("success")
```

Running it gives:

```
95% normal factor z: 1.960
N for 95% half-width 5 points, phi=0.5: 385
N for 95% half-width 5 points, phi=0.2: 246
N for standard error 5 points, phi=0.5: 100
exact coverage, N=385, phi=0.5: 0.9474
exact coverage, N=246, phi=0.2: 0.9539
exact coverage, N=100, phi=0.5: 0.7287
worst coverage over phi, N=385: 0.9473
first N in 300-500 with worst coverage >= 0.95: 390
all N from here to 500 have it: 400
true lifetime: 200 fs
mean crash time: 800 fs; window: 1000 fs
g=0c: discard formula 160.5 fs, simulated 160.6 fs
   censored 200.0 fs, kept fraction 0.801
g=1c: discard formula 200.0 fs, simulated 199.8 fs
   censored 200.2 fs, kept fraction 0.287
g=2c: discard formula 260.6 fs, simulated 261.0 fs
   censored 200.0 fs, kept fraction 0.109
long-window limit 1/(k+c): 160.0 fs
censored, crash times uniform on 0-600 fs: 199.7 fs
probability that a run hops in the window: 0.7985
launches for 385 expected completions: 483
sample: 387 hops, 95 crashes, 1 still excited
sample excited time, all runs: 81233 fs
sample excited time, uncrashed runs: 67706 fs
sample lifetime, crashed runs discarded: 175.0 fs
sample lifetime, censored: 209.9 fs
sample standard error, censored: 10.7 fs
sample lifetime, crashes counted as hops: 168.5 fs
standard error tau/sqrt(D): 10.18 fs
spread of censored lifetimes, 4000 ensembles: 10.17 fs
mean over ensembles: censored 200.0 fs, discarded 160.4 fs
95% intervals holding the true lifetime: censored 0.948, discarded 0.0057
latency 50 fs, then decay time 150 fs: survival at 200 fs
   true 0.368, Kaplan-Meier 0.365, discarded 0.303
fraction of hops lost at the crossing: 0.2
   censored 249.8 fs, discarded 200.0 fs
look-alike: lifetime 250 fs, crash time 1000 fs
   hop fractions 0.801 and 0.800, largest CDF distance 0.0037
both kinds of crash: bracket 160.1 to 250.2 fs
true yield 0.50; hop times 100 fs (product), 300 fs (other)
completion probabilities: 0.889 and 0.727
yield of completed runs: formula 0.550, simulated 0.550
yield with weights exp(ct): 0.500
completed yield, outcome unrelated to time: 0.500
success
```
